# Light-cone weight and the Q of gently confined photonic-crystal cavities

## The result

A photonic-crystal cavity in a slab loses light vertically through those Fourier components of its near field whose in-plane wavenumber is below $k_L=2\pi/\lambda$. The cavity field oscillates near the Bragg wavenumber $k_0=\pi/a$, where $a$ is the lattice period, so its spectrum is centred roughly a distance $\Delta=k_0-k_L>0$ outside this light cone. (For the air-band cavities computed below, the main lobe lies about 0.4 to 0.5 rad/µm beyond $k_0$.) Confinement broadens the spectrum, and the tail that reaches the cone radiates.

For the field $E(x)=e^{-x^2/2\sigma^2}\cos k_0x$ on a plane just above the slab, and for $\sigma\Delta\gg1$ with $k_L$ not much smaller than $k_0$,

$$Q\simeq 2\ell\,k_L^{3/2}\sigma^2\Delta^{3/2}e^{\sigma^2\Delta^2},$$

where $\ell$ is a length, defined below, that measures stored energy. An envelope with a kink, $e^{-|x|/L}$, gives only $Q\propto L^3$. Gentle confinement helps because a smooth envelope has a rapidly falling spectral tail. The Gaussian is a convenient smooth envelope, not the best possible one, and a real cavity follows the product form only approximately.

The model is two-dimensional: nothing varies along $y$, the electric field points along $y$, and air lies above and below a slab symmetric in $z$. Fields carry the factor $e^{-i\omega t}$, and powers and energies are per unit length in $y$.

## First contribution: the power that escapes

Above the slab each Fourier component is a plane wave:

$$E(x,z)=\int\frac{dk}{2\pi}\,\hat E(k)\,e^{ikx+ik_z(z-z_0)},\qquad k_z=\sqrt{k_L^2-k^2}.$$

For $|k|<k_L$, $k_z$ is real and the wave travels away. For $|k|>k_L$, $k_z$ is positive imaginary and the wave decays. No wave arrives from outside.

Faraday's law gives $H_x=(i/\omega\mu_0)\,\partial_zE$. The upward time-averaged flux is $S_z=-\tfrac12\mathrm{Re}(EH_x^*)=(1/2\omega\mu_0)\,\mathrm{Im}(E^*\partial_zE)$. Integrating over $x$ and using Parseval's theorem,

$$\int E^*\partial_zE\,dx=\int\frac{dk}{2\pi}\,ik_z|\hat E|^2 .$$

Where $k_z$ is imaginary the integrand is real and carries no power. The power leaving one side is therefore

$$P=\frac{J}{2\omega\mu_0},\qquad J=\int_{-k_L}^{k_L}\frac{dk}{2\pi}\,k_z|\hat E(k)|^2 .$$

The factor $k_z$ gives less importance to grazing waves.

## Second contribution: the stored energy

At a resonance with small loss the averaged electric and magnetic energies are equal, so the total is twice the electric part:

$$U=\tfrac12\varepsilon_0 I,\qquad I=\iint\varepsilon|E|^2dx\,dz .$$

Both sides radiate, so

$$Q=\frac{\omega U}{2P}=\frac{\omega\varepsilon_0I/2}{J/(\omega\mu_0)}=\frac{k_L^2I}{2J},$$

because $\omega^2\varepsilon_0\mu_0=k_L^2$. Let $N=\int|E(x,z_0)|^2dx$ be the norm on the chosen plane. With $\ell=I/N$ and $\langle k_z\rangle=J/N$,

$$Q=\frac{k_L^2\,\ell}{2\langle k_z\rangle}.$$

Raising the plane leaves $J$ unchanged, since the radiating waves only acquire phases, while the evanescent part of $N$ shrinks. The fraction of spectral weight inside the cone,

$$\eta=\frac1N\int_{-k_L}^{k_L}\frac{dk}{2\pi}|\hat E|^2,$$

therefore depends on the plane, but $Q$ does not. A quoted cone fraction needs its plane; those below refer to a plane 11 nm above the slab surface.

## Third contribution: the Gaussian tail

The envelope $F=e^{-x^2/2\sigma^2}$ has transform $\hat F(q)=\sqrt{2\pi}\,\sigma e^{-\sigma^2q^2/2}$. The cosine makes two half-amplitude copies, centred at $\pm k_0$. Squaring their sum gives

$$|\hat E|^2=\frac{\pi\sigma^2}{2}\left[e^{-\sigma^2(k-k_0)^2}+e^{-\sigma^2(k+k_0)^2}+2e^{-\sigma^2(k^2+k_0^2)}\right].$$

Over all $k$, the bracket integrates to $(2\sqrt\pi/\sigma)(1+e^{-\sigma^2k_0^2})$. Inside the cone each of the first two terms gives

$$\frac{\sqrt\pi}{2\sigma}\left[\mathrm{erfc}(\sigma\Delta)-\mathrm{erfc}(\sigma(k_0+k_L))\right],$$

and the last gives $(2\sqrt\pi/\sigma)e^{-\sigma^2k_0^2}\mathrm{erf}(\sigma k_L)$. Hence

$$\eta=\frac{\tfrac12[\mathrm{erfc}(\sigma\Delta)-\mathrm{erfc}(\sigma(k_0+k_L))]+e^{-\sigma^2k_0^2}\mathrm{erf}(\sigma k_L)}{1+e^{-\sigma^2k_0^2}} .$$

For $\sigma\Delta\gg1$, and $k_L$ not much smaller than $k_0$, the near edge dominates, and $\eta\simeq e^{-\sigma^2\Delta^2}/(2\sqrt\pi\,\sigma\Delta)$.

For $Q$ the factor $k_z$ must be kept. Put $k=k_L-u$ near the edge facing the lobe at $+k_0$. Then $k_z=\sqrt{2k_Lu-u^2}\simeq\sqrt{2k_Lu}$, and the exponent is $\sigma^2(\Delta+u)^2\simeq\sigma^2\Delta^2+2\sigma^2\Delta u$. The required integral is

$$\int_0^\infty\sqrt u\,e^{-2\sigma^2\Delta u}du=\frac{\sqrt\pi/2}{(2\sigma^2\Delta)^{3/2}} .$$

The two lobes double this numerator. They also double the single-lobe norm $\sqrt\pi/\sigma$, so the factors of two cancel:

$$\langle k_z\rangle\simeq\frac{\sigma}{\sqrt\pi}\sqrt{2k_L}\,\frac{\sqrt\pi}{2}\frac{e^{-\sigma^2\Delta^2}}{(2\sigma^2\Delta)^{3/2}}=\frac{\sqrt{k_L}\,e^{-\sigma^2\Delta^2}}{4\sigma^2\Delta^{3/2}} .$$

Inserting this in $Q=k_L^2\ell/(2\langle k_z\rangle)$ gives the opening formula.

The neglected terms have a definite sign. Under the weight $\sqrt u\,e^{-2\sigma^2\Delta u}$, the averages are $\overline u=3/(4\sigma^2\Delta)$ and $\overline{u^2}=15/(16\sigma^4\Delta^2)$. The factor $1-\sigma^2u^2$ from the exponent and $1-u/4k_L$ from $k_z$ reduce $\langle k_z\rangle$ by the relative amount

$$\frac{1}{(\sigma\Delta)^2}\left(\frac{15}{16}+\frac{3\Delta}{16k_L}\right)$$

at leading order. The asymptotic formula thus underestimates $Q$ when $\sigma\Delta$ is large.

At fixed $k_L$, $\Delta$ and $\ell$, differentiation gives $d\ln Q/d\ln\sigma\simeq2+2\sigma^2\Delta^2$. At $\sigma\Delta=2.7$ this is about 17: widening the envelope by 1% raises the ideal $Q$ by about 18%, slightly more than the linear estimate because the growth is exponential.

## Fourth contribution: the price of a kink

Take $F=e^{-|x|/L}$. Its slope jumps by $-2/L$ at the origin. Two integrations by parts turn a slope jump $s_J$ into a spectral tail $-s_J/q^2$, here $2/(Lq^2)$. The full transform, with the cosine, is

$$\hat E(k)=\frac1L\left[\frac1{L^{-2}+(k-k_0)^2}+\frac1{L^{-2}+(k+k_0)^2}\right].$$

For $L\Delta\gg1$ the terms $L^{-2}$ can be dropped throughout the cone, leaving $|\hat E|^2\propto L^{-2}$. The norm approaches $L/2$. Therefore $\langle k_z\rangle\propto L^{-3}$ and $Q\propto L^3$ at fixed $\ell$. A longer exponential mode spreads its kink over a larger norm, but the kink remains.

## Weighing the two envelopes

A fair comparison fixes the size of the mode. The mean square width of the intensity envelope is $\sigma^2/2$ for the Gaussian and $L^2/2$ for the exponential, so equal rms width means $L=\sigma$. One may instead fix the peak-normalised length $\int F^2dx/F(0)^2$. This is $\sqrt\pi\,\sigma$ for the Gaussian and $L$ for the exponential, so equality requires $L=\sqrt\pi\,\sigma$.

The numbers use $a=320$ nm, $k_0=9.818$, $k_L=4.376$ and $\Delta=5.441$ rad/µm, with $\ell=4.848$ µm. The last three come from the gentle cavity computed below and are held fixed here. For $\sigma=500$ nm, $\sigma\Delta=2.721$, and

$$Q\simeq2(4.848)(4.376)^{3/2}(0.500)^2(5.441)^{3/2}e^{7.40}\simeq4.6\times10^5 .$$

Numerical integration gives $5.3\times10^5$, which is 15% higher; the correction above predicts 16%. At $\sigma=1000$ nm the excess is 3.9%, against a predicted 4.0%.

| Ideal envelope | Cone fraction | $Q$ |
|---|---|---|
| Gaussian, $\sigma=500$ nm | $6.0\times10^{-5}$ | $5.3\times10^5$ |
| Exponential, equal rms width | $1.3\times10^{-2}$ | $1.2\times10^3$ |
| Exponential, equal peak length | $2.6\times10^{-3}$ | $5.8\times10^3$ |

The Gaussian wins by a factor of about 460 at equal rms width and 91 at equal peak length. Doubling $L$ from 1000 to 2000 nm raises the exponential $Q$ by 7.75, close to the limiting factor of 8.

The advantage can fail for very tight modes. Consider a single lobe and count all its weight beyond a distance $\Delta$ on one side. With $s=\sigma\Delta=L\Delta$, which means equal rms width, the fractions are $\tfrac12\mathrm{erfc}(s)$ for the Gaussian and $(2/\pi)\int_s^\infty(1+u^2)^{-2}du$ for the exponential. They cross at $s\simeq0.78$. Below this, the exponential has less weight beyond $\Delta$, because its spectrum has a narrower core despite its heavier tail. This estimate ignores the second lobe, the far edge of the cone and the factor $k_z$, so it locates the change only roughly for a cavity. With all three included, the two values of $Q$ cross between $s=0.8$ and $1.0$ at equal rms width, and above $\sigma\Delta=1.3$ at equal peak length.

Nor is the Gaussian optimal. The function $\sin(qx)/(qx)$ has no Fourier components beyond $q$, and its fourth power has none beyond $4q$. If $4q<\Delta$, that envelope times $\cos k_0x$ has zero weight in the cone. For $4q=0.98\Delta$ its rms width equals that of a Gaussian with $\sigma\simeq625$ nm, whose cone fraction is somewhat below $8\times10^{-7}$. The numerical residue for the band-limited envelope, about $6\times10^{-17}$, comes from cutting off its tails at the end of a finite window. Its oscillating tails are infinite, however, and no structure supporting it is constructed here.

## How gentle mirrors make a Gaussian

Near a band edge, let the squared free-space wavenumber $\omega^2/c^2$ of a local Bloch wave be $\Lambda=\Lambda_e(x)+\alpha q^2$, where $q$ is its Bloch wavenumber measured from $k_0$ and $\alpha>0$. For an envelope that varies slowly over a period, $q$ becomes $-i\,d/dx$:

$$-\alpha F''+\Lambda_e(x)F=\Lambda F .$$

Let the edge rise quadratically from the centre, $\Lambda_e=\Lambda_0+\beta x^2$, and define $\sigma^4=\alpha/\beta$. The equation becomes

$$-F''+\frac{x^2}{\sigma^4}F=\frac{\Lambda-\Lambda_0}{\alpha}F .$$

For the Gaussian, $F'=-(x/\sigma^2)F$ and $F''=(x^2/\sigma^4-1/\sigma^2)F$. It solves the equation with $(\Lambda-\Lambda_0)/\alpha=1/\sigma^2$ and, having no nodes, is the ground state. Its local decay rate $x/\sigma^2$ grows linearly from zero: the mirrors switch on gradually.

An abrupt step in $\Lambda_e$ alone, with $\alpha$ unchanged, does not produce the kink of the exponential envelope. In this equation $F$ and $F'$ stay continuous, while $F''$ jumps. One more integration by parts gives a tail proportional to $1/q^3$: weaker than that of a kink, but still algebraic. A real change of slot width also changes $\alpha$, which this equation holds constant, so the result does not carry over directly to the abrupt cavity below.

## A computed cavity

Consider a suspended silicon slab, 220 nm thick, with refractive index 3.48 and fully etched slots at period 320 nm. The slots are 48 nm wide at the centre and 96 nm in the mirrors. In the gentle cavity the slot fraction of cell $j$ is

$$f_j=0.30-0.15\,e^{-j^2/s^2},\qquad s=3 .$$

A sharper taper has $s=1.5$. The abrupt cavity has seven 48 nm slots followed directly by 96 nm slots. It was chosen so that its mode is at least as wide as the gentle one.

On the grid used here, the upper, or air, band edge lies at 1519 nm for the central slot width and 1299 nm for the mirrors, whose lower edge is at 1712 nm. These values carry grid errors of several nanometres. The gentle mode, at 1436 nm, lies in the mirror gap but within the band of the centre.

| Cavity | rms width (nm) | Cone fraction | $Q$ |
|---|---|---|---|
| Gentle, $s=3$ | 615 | $7.9\times10^{-6}$ | $3.2\times10^6$ |
| Sharper, $s=1.5$ | 539 | $4.6\times10^{-4}$ | $4.0\times10^4$ |
| Abrupt | 694 | $6.0\times10^{-4}$ | $2.2\times10^4$ |

These $Q$ values come from complex eigenfrequencies of the wave equation with absorbing outer layers, without use of the light-cone formula. As a test, the formula was applied to each computed field on two planes 220 nm apart. For the gentle cavity it gives $3.223\times10^6$ and $3.224\times10^6$, against $3.218\times10^6$ from the eigenfrequency. The other two cavities agree at least as closely. The vertical cone flux thus accounts for the computed loss.

On this grid the gentle cavity has a $Q$ 146 times that of the abrupt one, although its mode is narrower. The abrupt mode also has the longer wavelength, 1472 nm, and hence a slightly larger $\Delta$, which by itself would favour it. Neither width nor wavelength explains the gain; the spectral tail does.

The radiation of the gentle cavity leans towards the slab. From its $Q$, $\langle k_z\rangle=k_L^2\ell/(2Q)\simeq1.44\times10^{-5}$ rad/µm. Dividing by the cone fraction gives a mean $k_z$ of about 1.8 rad/µm within the cone, or $0.42k_L$. A flat spectrum would give $\pi/4\simeq0.79$ of $k_L$. The weight is therefore concentrated towards the cone edges, as expected of a falling tail.

The ideal Gaussian nevertheless fails as a prediction of $Q$. With the gentle cavity's own width, $\sigma=870$ nm, it gives $4.7\times10^{12}$, roughly a million times too high. The squared overlap of the computed field with a Gaussian times $\cos k_0x$ is 0.92 for the gentle cavity and 0.91 for the abrupt one. So coarse a measure of shape cannot distinguish their losses, since a cone fraction of $7.9\times10^{-6}$ corresponds to a relative amplitude of only 0.3%. Two departures from a Gaussian times a cosine may contribute: the changing slots alter the fast Bloch oscillation as well as the envelope, and the envelope becomes exponential in the uniform mirrors. Their shares were not computed, and it is not shown that they account for the whole difference.

The harmonic law is not quantitative here either. Doubling $s$ divides $\beta$ by four and should widen the mode by $\sqrt2$, whereas the computed width grows by 14%. A likely reason is that these wells are short and anharmonic: for $s=1.5$ the rms width of 539 nm exceeds the well scale $sa=480$ nm. The non-parabolic band and the varying $\alpha$ may also contribute; their shares were not computed.

## Weighing the other losses

The model resembles a suspended silicon nanobeam cavity in slab thickness, index and period, all rough typical values. Its wavelength is below the telecom band near 1550 nm; enlarging all lengths by 8% would bring it there at constant index. Real beams also have finite width, and they are pierced by holes, since slots cut right across would sever them. They leak sideways and contain components with $k_y\ne0$, for which the cone condition is $k_x^2+k_y^2<k_L^2$. That change in $Q$ is not estimated here, so the values above are not predictions for a beam.

Grid error is substantial. A grid with steps of 32 and 27.5 nm, instead of 20 and 22 nm, moves the gentle wavelength by 0.4% but doubles $Q$ to $6.5\times10^6$. The close agreement between the two calculations of $Q$ tests the formula on one discretised field, not convergence of the grid. In the converged limit all three wavelengths are about 5 nm shorter and the $Q$ of the sharper and abrupt cavities changes by about 2% or less. The gentle $Q$, however, rises to about $6\times10^6$, its cone fraction falls to about $4\times10^{-6}$, and the ratio 146 becomes about 270. The tabulated gentle $Q$ is thus low by nearly a factor of two.

Fabrication errors can matter even more. Two samples with random slot-width errors of 1 nm rms, kept mirror-symmetric, give $Q=2.0\times10^6$ and $6.9\times10^6$. An error can raise $Q$ because its radiated amplitude adds to the existing one and may partly cancel it. These two samples are on the mild side. Over two dozen such samples of the converged model, whose error-free $Q$ is about $6\times10^6$, the median is near $1\times10^6$, the values run from about $3\times10^5$ to $1\times10^7$, and the mean loss rate corresponds to $Q\approx7\times10^5$.

Absorption can weigh as much. Its power density is $\tfrac12\omega\varepsilon_0\varepsilon''|E|^2$, with $\varepsilon''=2n\kappa$ and $\kappa=\alpha_{\rm abs}\lambda/4\pi$. If a fraction $\Gamma$ of the electric energy lies in silicon,

$$Q_{\rm abs}=\frac{n}{2\kappa\Gamma}=\frac{2\pi n}{\alpha_{\rm abs}\lambda\Gamma}.$$

Take a rough loss of 1 dB/cm, treated wholly as absorption in the silicon. This is a pessimistic case, since in real waveguides much of such a loss is scattering at rough walls. Here $\alpha_{\rm abs}=2.30\times10^{-5}$ µm⁻¹, and with $\Gamma=0.944$ this gives $Q_{\rm abs}=7.0\times10^5$. An eigenfrequency calculation with a complex index confirms the value. Since loss rates add, the gentle cavity falls to $Q=5.8\times10^5$. With the same $Q_{\rm abs}$ the abrupt cavity would fall only to $2.1\times10^4$, so the advantage shrinks from 146 to about 27. Further softening of the taper would then gain little, because radiation from the error-free taper is no longer the main loss: absorption, and radiation caused by slot errors of about 1 nm, both exceed it.

Temperature moves the resonance rather than damping it. With a rough thermo-optic coefficient of $1.8\times10^{-4}$ per kelvin, the shift is 70 pm/K, while the linewidth with absorption is 2.5 pm. A change of about 0.04 K moves the line by its own width.

Values with more digits are in the numerical output below.

## Computed values

```
period 320 nm, slab 220 nm, index 3.48
slot width centre 48 nm, mirror 96 nm
centre air-band edge: 1518.6 nm
mirror air-band edge: 1298.9 nm
mirror dielectric-band edge: 1711.9 nm
abrupt well: central slot plus 3 slots on each side
gentle s=3: wavelength 1435.7 nm, rms width 615 nm
  Q eigenfrequency 3.218e+06, Q light cone 3.223e+06 and 3.224e+06 (two planes)
  cone fraction 7.856e-06, overlap with Gaussian*cos 0.9210
sharper s=1.5: wavelength 1390.5 nm, rms width 539 nm
  Q eigenfrequency 4.012e+04, Q light cone 4.014e+04 and 4.014e+04 (two planes)
  cone fraction 4.619e-04, overlap with Gaussian*cos 0.9163
abrupt: wavelength 1471.8 nm, rms width 694 nm
  Q eigenfrequency 2.204e+04, Q light cone 2.203e+04 and 2.203e+04 (two planes)
  cone fraction 5.973e-04, overlap with Gaussian*cos 0.9083
Q ratio gentle/abrupt: 146
gentle frequency: 208.81 THz
k0 9.8175, kL 4.3763, D 5.4412 rad/um
energy length ell: 4.848 um
ideal Gaussian sigma 250 nm: sigma*D 1.360, cone fraction 2.925e-02, Q 613.1, asymptotic Q 448
ideal Gaussian sigma 500 nm: sigma*D 2.721, cone fraction 5.966e-05, Q 5.289e+05, asymptotic Q 4.616e+05
ideal Gaussian sigma 750 nm: sigma*D 4.081, cone fraction 3.934e-09, Q 1.156e+10, asymptotic Q 1.083e+10
ideal Gaussian sigma 1000 nm: sigma*D 5.441, cone fraction 7.074e-15, Q 8.438e+15, asymptotic Q 8.124e+15
exponential L=500 nm (equal rms): cone fraction 1.298e-02, Q 1159
exponential L=886 nm (equal peak length): cone fraction 2.628e-03, Q 5786
exponential, Q gain for L 1000 to 2000 nm: 7.752
isolated-lobe crossover sigma*D: 0.7836
band-limited sinc^4: equivalent sigma 624 nm, numerical cone fraction 5.7e-17
Gaussian of that width: cone fraction 7.822e-07
ideal Gaussian at gentle cavity's sigma 870 nm: Q 4.72e+12
harmonic envelope: ground-state overlap 1.00000000
Q with 1 nm rms slot errors, two samples: 1.952e+06, 6.934e+06
absorption-limited Q at 1 dB/cm: 7.006e+05 (perturbation formula 7.006e+05)
total Q with that absorption: 5.754e+05
electric energy in silicon: 0.9440
thermal shift: 70.1 pm/K; lossy linewidth: 2.495 pm
coarser grid: wavelength 1441.4 nm, Q 6.456e+06
```
